**Perturbed generalized eigenproblem: energies through second order**

For H(x)c = ES(x)c, the program tests E1 = ⟨0|W|0⟩ and E2 = ⟨0|H2 − E0S2|0⟩ − E1⟨0|S1|0⟩ + Σₖ |⟨k|W|0⟩|²/(E0 − Eₖ), where W = H1 − E0S1. H0, H1, H2 and S0, S1, S2 are the coefficients of successive powers of x, and brackets denote contractions with unperturbed vectors normalized in S0. The sum omits the chosen state 0 and every state degenerate with it. Within a degenerate set, the unperturbed vectors must first be chosen to diagonalize W, and the formula for E2 then applies if the resulting first-order energies are distinct. For complex Hermitian matrices, assertions compare the energy coefficients and normalized first-order vectors with finite differences of direct diagonalizations, including the energies of a degenerate pair split at first order. Further assertions cover a shift of the energy origin and a nonunitary change of basis. The worked example is a hydrogen atom in two s Gaussians, with integrals checked by quadrature and their expansion coefficients by symbolic differentiation. It gives E1 = 0.069667 hartree and E2 = 0.064898 hartree. At x = 0.1 the second-order energy differs from direct diagonalization by 6.9 × 10⁻⁵ hartree, while omitting −E1⟨0|S1|0⟩ gives, for the unnormalized Gaussians used here, an error of −6.3 × 10⁻⁴ hartree. Normalizing the Gaussians at every x changes the separate contributions but leaves E1 and E2 unchanged.

## Numerical verification

```python
"""Perturbation theory for H(x) c = E S(x) c, with H and S Hermitian.
H = H0 + x H1 + x^2 H2, S = S0 + x S1 + x^2 S2, W = H1 - E0 S1.
Claim for an isolated level with vectors normalized by c^+ S0 c = 1:
E1 = <0|W|0>
E2 = <0|H2-E0 S2|0> - E1 <0|S1|0> + sum_k |<k|W|0>|^2/(E0-Ek).
Brackets denote matrix contractions with the unperturbed vectors.
The example is hydrogen in two s Gaussians, one with a varying exponent.
Atomic units are used throughout.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.integrate import quad


def response(C, levels, Hs, Ss, n, group=None):
    """Contributions to E1 and E2; group lists states degenerate with n."""
    group = [n] if group is None else group
    others = [k for k in range(len(levels)) if k not in group]
    c, e0 = C[:, n], levels[n]
    W = Hs[1] - e0 * Ss[1]
    coupling = C[:, others].conj().T @ W @ c
    gaps = e0 - levels[others]
    e1 = np.vdot(c, W @ c).real
    s1 = np.vdot(c, Ss[1] @ c).real
    direct = np.vdot(c, (Hs[2] - e0 * Ss[2]) @ c).real
    mixing = np.sum(abs(coupling)**2 / gaps)
    vector = C[:, others] @ (coupling / gaps) - 0.5 * s1 * c
    return dict(e1=e1, s1=s1, direct=direct, drift=-e1 * s1,
                mixing=mixing, e2=direct - e1 * s1 + mixing,
                coupling=coupling, vector=vector)


def taylor_by_differences(f, h=2e-3):
    """First and second Taylor coefficients from a five-point stencil."""
    m2, m1, z, p1, p2 = [f(j * h) for j in (-2, -1, 0, 1, 2)]
    first = (m2 - 8*m1 + 8*p1 - p2) / (12*h)
    second = (-m2 + 16*m1 - 30*z + 16*p1 - p2) / (24*h*h)
    return first, second


def polynomial(matrices, x):
    return matrices[0] + x * matrices[1] + x*x * matrices[2]


# General complex matrices with a known unperturbed spectrum
rng = np.random.default_rng(12)
size = 5


def random_complex():
    return rng.normal(size=(size, size)) + 1j*rng.normal(size=(size, size))


def random_hermitian(strength):
    A = random_complex()
    return strength * (A + A.conj().T)


B = random_complex()
S0 = np.eye(size) + 0.05 * B @ B.conj().T
L = np.linalg.cholesky(S0)
U = np.linalg.qr(random_complex())[0]
C = np.linalg.inv(L).conj().T @ U
levels = np.array([-1.0, -0.2, 0.5, 1.3, 2.2])
H0 = S0 @ C @ np.diag(levels) @ C.conj().T @ S0
Hs = [H0, random_hermitian(0.08), random_hermitian(0.08)]
Ss = [S0, random_hermitian(0.08), random_hermitian(0.08)]


def general_energies(x):
    return eigh(polynomial(Hs, x), polynomial(Ss, x), eigvals_only=True)


first_ref, second_ref = taylor_by_differences(general_energies)
general_error = 0.0
for n in range(size):
    r = response(C, levels, Hs, Ss, n)
    general_error = max(general_error, abs(r['e1'] - first_ref[n]),
                        abs(r['e2'] - second_ref[n]))

    def normalized_vector(x, n=n):
        v = eigh(polynomial(Hs, x), polynomial(Ss, x))[1][:, n]
        overlap = np.vdot(C[:, n], S0 @ v)
        return v * overlap.conjugate() / abs(overlap)

    vector_ref = taylor_by_differences(normalized_vector)[0]
    assert np.allclose(r['vector'], vector_ref, atol=1e-6)
assert general_error < 1e-6

# A change of energy origin must not affect the energy coefficients
shift = 3.0
base = response(C, levels, Hs, Ss, 0)
shifted_H = [h + shift*s for h, s in zip(Hs, Ss)]
moved = response(C, levels + shift, shifted_H, Ss, 0)
assert abs(base['e1'] - moved['e1']) < 1e-10
assert abs(base['e2'] - moved['e2']) < 1e-10

# A nonunitary change of basis must leave every energy fixed
Y = 0.2 * random_complex()
basis_H = [H0, H0 @ Y + Y.conj().T @ H0, Y.conj().T @ H0 @ Y]
basis_S = [S0, S0 @ Y + Y.conj().T @ S0, Y.conj().T @ S0 @ Y]
for n in range(size):
    r = response(C, levels, basis_H, basis_S, n)
    assert abs(r['e1']) < 1e-10 and abs(r['e2']) < 1e-10
    overlaps = C.conj().T @ S0 @ Y @ C[:, n]
    others = [k for k in range(size) if k != n]
    expected = (levels[others] - levels[n]) * overlaps[others]
    assert np.allclose(r['coupling'], expected, atol=1e-10)

# Exact twofold degeneracy, lifted in first order
deg_levels = np.array([-1.0, -1.0, 0.5, 1.3, 2.2])
deg_H0 = S0 @ C @ np.diag(deg_levels) @ C.conj().T @ S0
splitter = np.outer(S0 @ C[:, 0], (S0 @ C[:, 1]).conj())
deg_Hs = [deg_H0, Hs[1] + 0.5*(splitter + splitter.conj().T), Hs[2]]
pair = C[:, :2]
block = pair.conj().T @ (deg_Hs[1] - deg_levels[0]*Ss[1]) @ pair
deg_first, rotation = np.linalg.eigh(block)
deg_C = C.copy()
deg_C[:, :2] = pair @ rotation


def degenerate_branches(x):
    e = eigh(polynomial(deg_Hs, x), polynomial(Ss, x),
             eigvals_only=True)[:2]
    return e[::-1] if x < 0 else e


deg_ref = taylor_by_differences(degenerate_branches, h=1e-3)
for n in range(2):
    r = response(deg_C, deg_levels, deg_Hs, Ss, n, group=[0, 1])
    assert abs(deg_first[n] - deg_ref[0][n]) < 1e-6
    assert abs(r['e2'] - deg_ref[1][n]) < 1e-5

# Hydrogen atom: fixed exponent a and varying exponent b(1+x)
a, b, step = 1.0, 0.25, 0.1


def gaussian_matrices(x):
    exponents = np.array([a, b*(1+x)])
    p = exponents[:, None] + exponents[None, :]
    S = p**-1.5
    T = 3*np.outer(exponents, exponents)*p**-2.5
    V = -2/(np.sqrt(np.pi)*p)
    return S, T, V


# Check all integrals from the orbitals by radial quadrature
S_start, T_start, V_start = gaussian_matrices(0.0)
for i, ai in enumerate((a, b)):
    for j, aj in enumerate((a, b)):
        def density(r):
            return 4*np.pi**-0.5*np.exp(-(ai+aj)*r*r)
        s = quad(lambda r: r*r*density(r), 0, np.inf)[0]
        t = quad(lambda r: 2*ai*aj*r**4*density(r), 0, np.inf)[0]
        v = quad(lambda r: -r*density(r), 0, np.inf)[0]
        assert np.allclose((s, t, v), (S_start[i, j], T_start[i, j],
                                       V_start[i, j]), atol=1e-8)

# Analytic expansion coefficients; q is the relative change of p
q = np.array([[0, b/(a+b)], [b/(a+b), 1]])
T_first = np.array([[0, 1-2.5*q[0, 1]], [1-2.5*q[0, 1], -0.5]])
off_second = 35*q[0, 1]**2/8 - 2.5*q[0, 1]
T_second = np.array([[0, off_second], [off_second, 3/8]])
atom_S = [S_start, -1.5*q*S_start, 15*q*q*S_start/8]
atom_H = [T_start+V_start, T_first*T_start-q*V_start,
          T_second*T_start+q*q*V_start]

# Independent symbolic differentiation, also for normalized Gaussians
x = sp.symbols('x', real=True)
exponents = [sp.Integer(1), (1+x)/4]
S_symbol = sp.Matrix(2, 2, lambda i, j:
                     (exponents[i]+exponents[j])**sp.Rational(-3, 2))
H_symbol = sp.Matrix(2, 2, lambda i, j:
                     3*exponents[i]*exponents[j]
                     * (exponents[i]+exponents[j])**sp.Rational(-5, 2)
                     - 2/(sp.sqrt(sp.pi)*(exponents[i]+exponents[j])))


def symbolic_coefficients(matrix):
    terms = [matrix, matrix.diff(x), matrix.diff(x, 2)/2]
    return [np.array(term.subs(x, 0).evalf(), dtype=float)
            for term in terms]


for analytic, symbolic in ((atom_H, symbolic_coefficients(H_symbol)),
                           (atom_S, symbolic_coefficients(S_symbol))):
    for left, right in zip(analytic, symbolic):
        assert np.allclose(left, right, atol=1e-12)


def atom_energy(change):
    S, T, V = gaussian_matrices(change)
    return eigh(T+V, S, eigvals_only=True)[0]


atom_levels, atom_C = eigh(atom_H[0], atom_S[0])
for n in range(2):
    if atom_C[np.argmax(abs(atom_C[:, n])), n] < 0:
        atom_C[:, n] *= -1
r = response(atom_C, atom_levels, atom_H, atom_S, 0)
fd1, fd2 = taylor_by_differences(atom_energy)
assert abs(r['e1']-fd1) < 1e-8
assert abs(r['e2']-fd2) < 1e-7
assert abs(r['drift']) > 1e-4

scale = sp.diag(*[(2*exponent)**sp.Rational(3, 4)
                  for exponent in exponents])
norm_H = symbolic_coefficients(scale*H_symbol*scale)
norm_S = symbolic_coefficients(scale*S_symbol*scale)
norm_levels, norm_C = eigh(norm_H[0], norm_S[0])
nr = response(norm_C, norm_levels, norm_H, norm_S, 0)
assert abs(nr['e1']-r['e1']) < 1e-10
assert abs(nr['e2']-r['e2']) < 1e-10

c0 = atom_C[:, 0]
bare_first = c0 @ atom_H[1] @ c0
bare_coupling = atom_C[:, 1] @ atom_H[1] @ c0
bare_second = (c0 @ atom_H[2] @ c0
               + bare_coupling**2/(atom_levels[0]-atom_levels[1]))
norm_bare_first = norm_C[:, 0] @ norm_H[1] @ norm_C[:, 0]


def quadratic_energy(change):
    return atom_levels[0] + change*r['e1'] + change**2*r['e2']


remainders = [atom_energy(h)-quadratic_energy(h) for h in (0.02, 0.01)]
remainder_ratio = remainders[0]/remainders[1]
assert 7 < remainder_ratio < 9
direct_energy = atom_energy(step)
linear = atom_levels[0]+step*r['e1']
quadratic = quadratic_energy(step)
without_drift = quadratic-step**2*r['drift']
bare_quadratic = atom_levels[0]+step*bare_first+step**2*bare_second


def show(label, value, unit='hartree'):
    print(f'{label}: {value:.8f} {unit}')


print('Hydrogen atom, two s Gaussians; atomic units')
show('fixed exponent', a, 'bohr^-2')
show('varied exponent at x=0', b, 'bohr^-2')
show('relative exponent change x', step, '(dimensionless)')
for name, matrices in (('H', atom_H), ('S', atom_S)):
    for order, matrix in enumerate(matrices):
        values = ', '.join(f'{matrix[i, j]:.8f}'
                           for i, j in ((0, 0), (0, 1), (1, 1)))
        print(f'{name}{order} elements 11, 12, 22: {values} a.u.')
for n in range(2):
    show(f'unperturbed energy, state {n}', atom_levels[n])
    print(f'vector {n}: {atom_C[0, n]:.8f}, {atom_C[1, n]:.8f} a.u.')
show('<0|H1|0>', bare_first)
show('<0|S1|0>', r['s1'], '(dimensionless)')
show('E1 = <0|W|0>', r['e1'])
show('E1 by finite differences', fd1)
show('<1|W|0>', r['coupling'][0])
show('E2 direct term <0|H2-E0 S2|0>', r['direct'])
show('E2 term -E1<0|S1|0>', r['drift'])
show('E2 state-mixing term', r['mixing'])
show('E2 total', r['e2'])
show('E2 by finite differences', fd2)
show('energy at x=0.1, direct diagonalization', direct_energy)
show('energy at x=0.1, through first order', linear)
show('energy at x=0.1, through second order', quadratic)
show('energy at x=0.1, omitting -E1<0|S1|0>', without_drift)
show('energy at x=0.1, using only H0, H1, H2', bare_quadratic)
print(f'second-order energy minus direct: {quadratic-direct_energy:.3e} hartree')
print(f'same error omitting -E1<0|S1|0>: {without_drift-direct_energy:.3e} hartree')
show('remainder ratio for x=0.02 and x=0.01', remainder_ratio, '')
show('normalized Gaussians: <0|H1|0>', norm_bare_first)
show('normalized Gaussians: <0|S1|0>', nr['s1'], '(dimensionless)')
show('normalized Gaussians: E2 direct term', nr['direct'])
show('normalized Gaussians: -E1<0|S1|0>', nr['drift'])
show('normalized Gaussians: E2 mixing term', nr['mixing'])
show('normalized Gaussians: E1', nr['e1'])
show('normalized Gaussians: E2', nr['e2'])
print(f'largest energy-coefficient error, complex matrices: {general_error:.2e}')
print('all assertions hold')
```

Printed output:

```
Hydrogen atom, two s Gaussians; atomic units
fixed exponent: 1.00000000 bohr^-2
varied exponent at x=0: 0.25000000 bohr^-2
relative exponent change x: 0.10000000 (dimensionless)
H0 elements 11, 12, 22: -0.03385950, -0.47337828, -1.19609816 a.u.
H1 elements 11, 12, 22: 0.00000000, 0.39520319, 1.72642825 a.u.
H2 elements 11, 12, 22: 0.00000000, -0.17563878, -1.85901077 a.u.
S0 elements 11, 12, 22: 0.35355339, 0.71554175, 2.82842712 a.u.
S1 elements 11, 12, 22: -0.00000000, -0.21466253, -4.24264069 a.u.
S2 elements 11, 12, 22: 0.00000000, 0.05366563, 5.30330086 a.u.
unperturbed energy, state 0: -0.47187111 hartree
vector 0: 0.47298527, 0.46335838 a.u.
unperturbed energy, state 1: 0.79726080 hartree
vector 1: 2.36055971, -0.71399836 a.u.
<0|H1|0>: 0.54389265 hartree
<0|S1|0>: -1.00499076 (dimensionless)
E1 = <0|W|0>: 0.06966655 hartree
E1 by finite differences: 0.06966655 hartree
<1|W|0>: 0.31338055 hartree
E2 direct term <0|H2-E0 S2|0>: 0.07226548 hartree
E2 term -E1<0|S1|0>: 0.07001424 hartree
E2 state-mixing term: -0.07738153 hartree
E2 total: 0.06489819 hartree
E2 by finite differences: 0.06489819 hartree
energy at x=0.1, direct diagonalization: -0.46432484 hartree
energy at x=0.1, through first order: -0.46490445 hartree
energy at x=0.1, through second order: -0.46425547 hartree
energy at x=0.1, omitting -E1<0|S1|0>: -0.46495561 hartree
energy at x=0.1, using only H0, H1, H2: -0.42282753 hartree
second-order energy minus direct: 6.938e-05 hartree
same error omitting -E1<0|S1|0>: -6.308e-04 hartree
remainder ratio for x=0.02 and x=0.01: 7.93822173 
normalized Gaussians: <0|H1|0>: 0.00306789 hartree
normalized Gaussians: <0|S1|0>: 0.14113740 (dimensionless)
normalized Gaussians: E2 direct term: 0.09687772 hartree
normalized Gaussians: -E1<0|S1|0>: -0.00983256 hartree
normalized Gaussians: E2 mixing term: -0.02214697 hartree
normalized Gaussians: E1: 0.06966655 hartree
normalized Gaussians: E2: 0.06489819 hartree
largest energy-coefficient error, complex matrices: 6.35e-10
all assertions hold
```
